# The sine law for ledge-driven regrowth of silicon: test program

```python
"""Solid-phase regrowth of silicon by ledges moving on (111) terraces.

Result under test: V = u*sin(theta), where V is the interface velocity along
its mean normal n, u the common ledge speed along the terrace, and theta the
angle between n and the nearest {111} normal. Ledges have height h; a is the
cubic lattice parameter. No nucleation takes place on the terraces.
"""
import numpy as np
from scipy.constants import physical_constants

rng = np.random.default_rng(12)
a_nm = physical_constants["lattice parameter of silicon"][0] * 1e9
variants = np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / np.sqrt(3)


def unit(vector):
    vector = np.asarray(vector, dtype=float)
    return vector / np.linalg.norm(vector)


def sine_closed_form(n):
    x, y, z = np.abs(n).T
    return np.sqrt(np.maximum(0, 2 / 3 * (1 - x * y - y * z - z * x)))


def nearest_angle(n):
    """Search over all four {111} variants."""
    return np.arccos(np.clip(np.max(np.abs(n @ variants.T), axis=-1), 0, 1))


# Diamond lattice, lengths in units of a.
cells = np.arange(-19, 20)
corners = np.stack(np.meshgrid(cells, cells, cells, indexing="ij"), -1)
corners = corners.reshape(-1, 3)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
atoms = (corners[:, None, :] + basis[None, :, :]).reshape(-1, 3)
terrace_normal = variants[0]
heights_along_t = atoms @ terrace_normal

# Bilayer height read from the atomic planes near the origin.
planes = np.unique(np.round(heights_along_t[np.abs(heights_along_t) < 3], 8))
repeat = planes[2:] - planes[:-2]
h = repeat.mean()
assert np.ptp(repeat) < 1e-7
assert abs(h - 1 / np.sqrt(3)) < 1e-7
bilayer = np.round(heights_along_t / h + 0.125)


def counted_velocity_ratio(n, radius=16.0, ledge_advance=12.0):
    """Normal displacement / ledge displacement, from counting swept atoms."""
    cosine = n @ terrace_normal
    m = unit(n - cosine * terrace_normal)
    terrace_width = h * cosine / (n @ m)
    centred = atoms - np.array([0.13, 0.29, 0.41])
    radial2 = np.sum(centred**2, axis=1) - (centred @ n)**2
    inside = radial2 < radius**2
    # Atom position relative to the ledge of its own bilayer.
    relative = atoms[inside] @ m + bilayer[inside] * terrace_width
    counts = []
    # Average over the starting phase of the ledge train.
    for phase in (np.arange(25) + 0.5) / 25 - 0.5:
        start = phase * terrace_width - ledge_advance / 2
        swept = (relative > start) & (relative <= start + ledge_advance)
        counts.append(np.count_nonzero(swept))
    volume = np.mean(counts) / 8  # eight atoms per cubic cell
    return volume / (np.pi * radius**2) / ledge_advance


print("Atom count: normal displacement / ledge displacement (no unit)")
test_normals = {"(100)": [1, 0, 0], "(110)": [1, 1, 0], "(311)": [3, 1, 1],
                "(211)": [2, 1, 1], "(0.9 0.35 0.2)": [0.9, 0.35, 0.2]}
for name, direction in test_normals.items():
    n = unit(direction)
    theta = nearest_angle(n)
    counted = counted_velocity_ratio(n)
    print(f"  {name}: counted {counted:.4f}, sine {np.sin(theta):.4f},"
          f" tangent {np.tan(theta):.4f}")
    # Finite cylinder: atoms at its side wall limit the accuracy.
    assert abs(counted / np.sin(theta) - 1) < 0.015
    assert abs(counted / np.tan(theta) - 1) > 0.04

# Irregular periodic ledge train; no ledge overtakes another in this time.
number = 40
period = float(number)
positions = np.arange(number) + rng.uniform(-0.3, 0.3, number)
ledge_heights = rng.integers(1, 4, number) * 0.3
duration = 0.5
x_grid = (np.arange(200000) + 0.5) * period / 200000


def profile(ledge_positions):
    z = np.zeros_like(x_grid)
    for position, height in zip(ledge_positions, ledge_heights):
        z += height * (np.floor((position - x_grid) / period) + 1)
    return z


interface_length = np.hypot(period, ledge_heights.sum())
train_angle = np.arctan2(ledge_heights.sum(), period)
print(f"Irregular train: {number} ledges, angle"
      f" {np.degrees(train_angle):.3f} degrees")
for label, speeds in (("equal speeds", np.ones(number)),
                      ("unequal speeds", rng.uniform(0.8, 1.2, number))):
    moved = profile(positions + speeds * duration)
    area = np.mean(moved - profile(positions)) * period
    measured = area / interface_length / duration
    mean_speed = np.average(speeds, weights=ledge_heights)
    predicted = mean_speed * np.sin(train_angle)
    print(f"  {label}: weighted mean speed {mean_speed:.4f}, integrated V"
          f" {measured:.4f}, formula {predicted:.4f} (model units)")
    assert abs(measured / predicted - 1) < 1e-3

# Closed form against the search over variants, and the largest angle.
samples = rng.normal(size=(200000, 3))
samples /= np.linalg.norm(samples, axis=1)[:, None]
angles = nearest_angle(samples)
assert np.max(np.abs(np.sin(angles) - sine_closed_form(samples))) < 1e-7
angle_100 = nearest_angle(unit([1, 0, 0]))
assert angles.max() <= angle_100 + 1e-12
assert angles.max() > angle_100 - np.radians(1)
assert nearest_angle(variants[0]) < 1e-7
print(f"Largest sampled angle: {np.degrees(angles.max()):.3f} degrees;"
      f" at (100): {np.degrees(angle_100):.3f} degrees")

# Worked example with round kinetic inputs.
u = 0.10
thickness = 100.0
h_nm = h * a_nm
print(f"Silicon lattice parameter a: {a_nm:.5f} nm")
print(f"Bilayer ledge height h: {h_nm:.5f} nm")
print(f"In-plane atomic repeat a/sqrt(2): {a_nm / np.sqrt(2):.4f} nm")
print(f"Chosen ledge speed u: {u:.2f} nm/s")
print(f"Chosen amorphous thickness: {thickness:.0f} nm")
tilt = np.radians(5)
examples = {"(100)": [1, 0, 0],
            "5 deg off (100)": [np.cos(tilt), np.sin(tilt), 0],
            "(110)": [1, 1, 0], "(311)": [3, 1, 1], "(211)": [2, 1, 1]}
velocity = {}
for name, direction in examples.items():
    theta = nearest_angle(unit(direction))
    velocity[name] = u * np.sin(theta)
    print(f"{name}: theta {np.degrees(theta):.3f} degrees,"
          f" sine {np.sin(theta):.4f}")
    print(f"  V {velocity[name]:.5f} nm/s, terrace width"
          f" {h_nm / np.tan(theta):.4f} nm,"
          f" regrowth time {thickness / velocity[name]:.1f} s")
ratio = velocity["(100)"] / velocity["(110)"]
assert abs(ratio - np.sqrt(2)) < 1e-12
print(f"V(100)/V(110): {ratio:.4f} (no unit)")
cusp_ratio = velocity["5 deg off (100)"] / velocity["(100)"]
print(f"V(5 deg off (100))/V(100): {cusp_ratio:.4f} (no unit)")

# The maximum at (100) is a cusp: equal, finite slopes of opposite sign.
small = 1e-5
side_values = [np.sin(nearest_angle(unit([1, s * small, 0]))) for s in (-1, 1)]
slopes = [(value / np.sin(angle_100) - 1) / small for value in side_values]
assert all(abs(slope + 0.5) < 1e-3 for slope in slopes)
print(f"Relative loss of V per radian of tilt at (100): {-slopes[1]:.4f}")

print("(311) described by each {111} variant:")
n311 = unit([3, 1, 1])
for miller, t in zip(("(111)", "(-111)", "(1-11)", "(11-1)"), variants):
    angle = np.arccos(abs(n311 @ t))
    print(f"  {miller}: angle {np.degrees(angle):.3f} degrees,"
          f" ledge density {np.sin(angle) / h_nm:.4f} per nm")

print("finished without a failed check")
```

Output:

```
Atom count: normal displacement / ledge displacement (no unit)
  (100): counted 0.8140, sine 0.8165, tangent 1.4142
  (110): counted 0.5785, sine 0.5774, tangent 0.7071
  (311): counted 0.4915, sine 0.4924, tangent 0.5657
  (211): counted 0.3332, sine 0.3333, tangent 0.3536
  (0.9 0.35 0.2): counted 0.5285, sine 0.5285, tangent 0.6226
Irregular train: 40 ledges, angle 34.019 degrees
  equal speeds: weighted mean speed 1.0000, integrated V 0.5595, formula 0.5595 (model units)
  unequal speeds: weighted mean speed 1.0058, integrated V 0.5627, formula 0.5627 (model units)
Largest sampled angle: 54.617 degrees; at (100): 54.736 degrees
Silicon lattice parameter a: 0.54310 nm
Bilayer ledge height h: 0.31356 nm
In-plane atomic repeat a/sqrt(2): 0.3840 nm
Chosen ledge speed u: 0.10 nm/s
Chosen amorphous thickness: 100 nm
(100): theta 54.736 degrees, sine 0.8165
  V 0.08165 nm/s, terrace width 0.2217 nm, regrowth time 1224.7 s
5 deg off (100): theta 51.283 degrees, sine 0.7802
  V 0.07802 nm/s, terrace width 0.2514 nm, regrowth time 1281.6 s
(110): theta 35.264 degrees, sine 0.5774
  V 0.05774 nm/s, terrace width 0.4434 nm, regrowth time 1732.1 s
(311): theta 29.496 degrees, sine 0.4924
  V 0.04924 nm/s, terrace width 0.5543 nm, regrowth time 2031.0 s
(211): theta 19.471 degrees, sine 0.3333
  V 0.03333 nm/s, terrace width 0.8869 nm, regrowth time 3000.0 s
V(100)/V(110): 1.4142 (no unit)
V(5 deg off (100))/V(100): 0.9556 (no unit)
Relative loss of V per radian of tilt at (100): 0.5000
(311) described by each {111} variant:
  (111): angle 29.496 degrees, ledge density 1.5702 per nm
  (-111): angle 79.975 degrees, ledge density 3.1405 per nm
  (1-11): angle 58.518 degrees, ledge density 2.7197 per nm
  (11-1): angle 58.518 degrees, ledge density 2.7197 per nm
finished without a failed check
```
